# Why nuclear stopping peaks and then falls as ions get faster: test program

```python
"""
Result under test: nuclear stopping per unit path rises, peaks at reduced
energy of order 0.3, and then falls, for a screened Coulomb potential.
V(r) = Z1*Z2*e2*phi(r/a)/r, where e2 = e^2/(4 pi eps0).
eps = a*E*M2/((M1+M2)*Z1*Z2*e2), b = impact parameter/a,
s_n = eps * integral of sin^2(theta/2) d(b^2), theta = centre-of-mass angle,
S_n = N*pi*a^2*gamma*(E/eps)*s_n, gamma = 4*M1*M2/(M1+M2)^2.
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import k1


def yukawa_sum(coefficients, rates):
    def phi(x):
        return sum(c * np.exp(-d * x) for c, d in zip(coefficients, rates))

    def dphi(x):
        return sum(-c * d * np.exp(-d * x) for c, d in zip(coefficients, rates))
    return phi, dphi


C_UNI = (0.1818, 0.5099, 0.2802, 0.02817)
D_UNI = (3.2, 0.9423, 0.4029, 0.2016)
UNIVERSAL = yukawa_sum(C_UNI, D_UNI)
MOLIERE = yukawa_sum((0.35, 0.55, 0.10), (0.3, 1.2, 6.0))

nodes, weights = np.polynomial.legendre.leggauss(120)
PSI = (nodes + 1) * np.pi / 4
W_PSI = weights * np.pi / 4


def sin2_half(x0, eps, phi):
    """sin^2(theta/2) for an array of closest approaches x0 (units of a)."""
    x = np.atleast_1d(x0)[:, None]
    u = np.cos(PSI)[None, :]
    sine2 = np.sin(PSI)[None, :] ** 2
    g = 1 + u * (u * phi(x) - phi(x / u)) / (x * eps * sine2)
    b_over_x = np.sqrt(np.maximum(1 - phi(x) / (x * eps), 0))
    half_theta = np.sum((1 - b_over_x / np.sqrt(g)) * W_PSI, axis=1)
    return np.sin(half_theta) ** 2


def head_on_distance(eps, phi):
    return brentq(lambda x: phi(x) - eps * x, 1e-9, 1e4, xtol=1e-14)


def collisions(eps, model=UNIVERSAL, n=200, xmax=None):
    """Closest approach, b^2, sin^2(theta/2) and weights for d(b^2)."""
    phi, dphi = model
    xmin = head_on_distance(eps, phi)
    top = xmin + 60 if xmax is None else xmax
    t, w = np.polynomial.legendre.leggauss(n)
    span = np.log(top / xmin)
    x0 = xmin * np.exp((t + 1) * span / 2)
    jac = 2 * x0 - (phi(x0) + x0 * dphi(x0)) / eps
    b2 = x0**2 - x0 * phi(x0) / eps
    return x0, b2, sin2_half(x0, eps, phi), w * span / 2 * x0 * jac


def s_n(eps, model=UNIVERSAL, n=200, xmax=None):
    _, _, s2, w = collisions(eps, model, n, xmax)
    return eps * np.sum(s2 * w)


def sin2_at_b(b, eps, phi=UNIVERSAL[0]):
    xmin = head_on_distance(eps, phi)
    x0 = brentq(lambda x: x * x - x * phi(x) / eps - b * b,
                xmin, xmin + b + 1, xtol=1e-14)
    return sin2_half(x0, eps, phi)[0]


def peak(model):
    r = minimize_scalar(lambda q: -s_n(np.exp(q), model),
                        bounds=(np.log(0.03), np.log(5)), method="bounded",
                        options={"xatol": 1e-5})
    return np.exp(r.x), -r.fun


def mean_exponent(eps):
    """Local exponent of V at closest approach, weighted by energy transfer."""
    x0, _, s2, w = collisions(eps)
    phi, dphi = UNIVERSAL
    return np.sum((1 - x0 * dphi(x0) / phi(x0)) * s2 * w) / np.sum(s2 * w)


# Real ion-target pairs; atomic masses in u
E2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9
A0 = const.physical_constants["Bohr radius"][0] * 1e9
V0 = const.alpha * const.c
Z2, M2 = 14, 28.086
LATTICE_NM = 0.543
N_SI = 8 / LATTICE_NM**3
IONS = {"B": (5, 11.009), "P": (15, 30.974), "As": (33, 74.922)}


def pair(name):
    z1, m1 = IONS[name]
    a = 0.8854 * A0 / (z1**0.23 + Z2**0.23)
    unit_energy = z1 * Z2 * E2 * (m1 + M2) / (a * M2)
    gamma = 4 * m1 * M2 / (m1 + M2) ** 2
    return z1, m1, a, unit_energy, gamma


z1, m1, a_b, unit_b, gamma_b = pair("B")
stop_unit = N_SI * np.pi * a_b**2 * gamma_b * unit_b


def speed(energy):
    return np.sqrt(2 * energy * const.e / (m1 * const.atomic_mass))


def electronic(energy):
    """Lindhard-Scharff estimate of electronic stopping, B in Si, eV/nm.

    It is too low for this pair: measured ranges call for roughly 1.5 times
    as much, which lowers the total nuclear loss.
    """
    return (N_SI * 8 * np.pi * E2 * A0 * z1 ** (7 / 6) * Z2
            / (z1 ** (2 / 3) + Z2 ** (2 / 3)) ** 1.5 * speed(energy) / V0)


# Test: Rutherford angle from the scattering integral
coulomb = (lambda x: np.ones_like(x, dtype=float),
           lambda x: np.zeros_like(x, dtype=float))
for eps, b in ((0.3, 0.5), (3.0, 1.0), (20.0, 0.1)):
    assert abs(sin2_at_b(b, eps, coulomb[0]) * (1 + 4 * eps**2 * b**2) - 1) < 1e-7

# Test: recoil energy from Newton's equations in the laboratory frame
E_TEST, P_TEST = 3000.0, 0.010
phi_u, dphi_u = UNIVERSAL


def motion(t, y):
    d = y[2:4] - y[0:2]
    r = np.hypot(*d)
    x = r / a_b
    force = z1 * Z2 * E2 * (phi_u(x) / r**2 - dphi_u(x) / (a_b * r))
    f = force * d / r
    return np.concatenate((y[4:8], -f / m1, f / M2))


v_lab = np.sqrt(2 * E_TEST / m1)
start = np.array([-60 * a_b, P_TEST, 0, 0, v_lab, 0, 0, 0])
orbit = solve_ivp(motion, (0, 140 * a_b / v_lab), start, method="DOP853",
                  rtol=1e-10, atol=1e-12)
recoil_orbit = 0.5 * M2 * np.sum(orbit.y[6:8, -1] ** 2)
recoil_formula = gamma_b * E_TEST * sin2_at_b(P_TEST / a_b, E_TEST / unit_b)
assert abs(recoil_orbit / recoil_formula - 1) < 1e-4

# Test: power-law potentials give S_n proportional to E^(1-2/s)
power_slopes = []
for s in (3.0, 2.0, 1.5):
    law = (lambda x, s=s: x ** (1 - s), lambda x, s=s: (1 - s) * x ** (-s))
    slope = np.log(s_n(1.0, law, 300, 1e6) / s_n(0.1, law, 300, 1e6)) / np.log(10)
    assert abs(slope - (1 - 2 / s)) < 2e-3
    power_slopes.append((s, slope))

# Test: impulse angle and the 1/E fall of one distant transfer
g_one = sum(c * d * k1(d) for c, d in zip(C_UNI, D_UNI))
theta_num = 2 * np.arcsin(np.sqrt(sin2_at_b(1.0, 100.0)))
assert abs(theta_num / (g_one / 100.0) - 1) < 0.02
fixed_b_slope = 1 + np.log(sin2_at_b(1.0, 300.0) / sin2_at_b(1.0, 30.0)) / np.log(10)
assert abs(fixed_b_slope + 1) < 0.03

# Test: high-energy logarithm with its constant
F_sum = 0.0
for ci, di in zip(C_UNI, D_UNI):
    for cj, dj in zip(C_UNI, D_UNI):
        F = (np.log(di) + 0.5 if di == dj else
             (di**2 * np.log(di) - dj**2 * np.log(dj)) / (di**2 - dj**2))
        F_sum += ci * cj * F
B_CUT = np.exp(np.log(2) - np.euler_gamma - F_sum)
high = [(e, 2 * e * s_n(e, n=300), np.log(2 * B_CUT * e)) for e in (100.0, 1000.0)]
assert abs(high[0][1] / high[0][2] - 1) < 0.03
assert abs(high[1][1] / high[1][2] - 1) < 0.005

# Test: maximum, monotonic sides, numerical convergence and published fit
eps_peak, s_peak = peak(UNIVERSAL)
eps_mol, s_mol = peak(MOLIERE)
assert 0.2 < eps_peak < 0.5 and 0.15 < eps_mol < 0.6
rise = [s_n(e) for e in np.geomspace(0.001, 0.8 * eps_peak, 15)]
fall = [s_n(e) for e in np.geomspace(1.25 * eps_peak, 1000, 20)]
assert np.all(np.diff(rise) > 0) and np.all(np.diff(fall) < 0)
for e in (0.01, eps_peak, 10.0):
    assert abs(s_n(e, n=400) / s_n(e) - 1) < 1e-5


def published_fit(e):
    return np.log(1 + 1.1383 * e) / (2 * (e + 0.01321 * e**0.21226 + 0.19593 * e**0.5))


fit_grid = np.geomspace(0.01, 10, 25)
fit_error = max(abs(published_fit(e) / s_n(e) - 1) for e in fit_grid)
assert fit_error < 0.10

# Test: turnover occurs where the sampled potential is close to 1/r^2
exponents = [mean_exponent(e) for e in (0.01, eps_peak, 10.0)]
assert exponents[0] > 2.2 and abs(exponents[1] - 2) < 0.25 and exponents[2] < 1.8

# Total energy handed to primary recoils, ion followed down to eps = 0.001
grid = np.geomspace(0.001, 30, 90)
spline = CubicSpline(np.log(grid), np.log([s_n(e) for e in grid]))


def nuclear(energy):
    return stop_unit * np.exp(spline(np.log(energy / unit_b)))


def total_nuclear(energy, electronic_factor=1.0):
    def integrand(q):
        e = np.exp(q)
        sn = nuclear(e)
        return e * sn / (sn + electronic_factor * electronic(e))
    return quad(integrand, np.log(0.001 * unit_b), np.log(energy), epsrel=1e-7)[0]


print(f"Peak, universal screening: eps = {eps_peak:.3f}, s_n = {s_peak:.4f}")
print(f"Peak, Moliere screening: eps = {eps_mol:.3f}, s_n = {s_mol:.4f}")
print(f"Largest deviation of published fit, eps 0.01-10: {100*fit_error:.1f} %")
for s, slope in power_slopes:
    print(f"V ~ r^-{s:.1f}: computed slope dlnS/dlnE = {slope:.3f}")
for e, q in zip((0.01, eps_peak, 10.0), exponents):
    print(f"eps = {e:.3f}: transfer-weighted exponent of V = {q:.2f}")
print(f"Transfer at b=1, eps 30 to 300: slope dlnT/dlnE = {fixed_b_slope:.3f}")
print(f"High-energy constant B = {B_CUT:.4f}, 2B = {2*B_CUT:.4f}")
for e, numerical, formula in high:
    print(f"eps = {e:.0f}: 2 eps s_n = {numerical:.4f}, ln(2B eps) = {formula:.4f}")
print(f"Silicon: lattice {LATTICE_NM:.3f} nm, density {N_SI:.2f} atoms/nm^3")
print(f"e^2/(4 pi eps0) = {E2:.4f} eV nm; Bohr radius = {A0:.5f} nm")
print(f"B in Si: a = {a_b:.5f} nm, gamma = {gamma_b:.4f}, E/eps = {unit_b/1e3:.3f} keV")
print(f"B in Si: N pi a^2 gamma E/eps = {stop_unit:.1f} eV/nm")
print(f"Orbit test, B 3 keV, p 0.010 nm: T = {recoil_orbit:.2f} eV")
print(f"Same from scattering formula: T = {recoil_formula:.2f} eV")
for name in IONS:
    zi, mi, ai, ui, gi = pair(name)
    smax = N_SI * np.pi * ai**2 * gi * ui * s_peak
    print(f"{name} in Si: Z1={zi}, M1={mi:.3f} u, peak {eps_peak*ui/1e3:.2f} keV,"
          f" S_n {smax:.1f} eV/nm")
a_firsov = 0.8854 * A0 / (np.sqrt(z1) + np.sqrt(Z2)) ** (2 / 3)
e_mol = eps_mol * z1 * Z2 * E2 * (m1 + M2) / (a_firsov * M2)
print(f"B in Si, Moliere with Firsov length: peak {e_mol/1e3:.2f} keV")
print("B in Si: E keV | eps | s_n | S_n eV/nm | S_e eV/nm")
energies = np.array([0.3, 1, 3, 10, 30, 100]) * 1e3
for e in energies:
    ep = e / unit_b
    print(f"  {e/1e3:5.1f} | {ep:.4f} | {s_n(ep):.4f} | {stop_unit*s_n(ep):.1f}"
          f" | {electronic(e):.1f}")
print("B in Si: E keV | T at p=a, eV | T max, eV | total nuclear loss, keV")
for e in energies:
    print(f"  {e/1e3:5.1f} | {gamma_b*e*sin2_at_b(1.0, e/unit_b):.1f}"
          f" | {gamma_b*e:.0f} | {total_nuclear(e)/1e3:.3f}")
print(f"Total at 100 keV if S_e is 1.5 times larger: {total_nuclear(1e5,1.5)/1e3:.2f} keV")
p_share = 1 / np.sqrt(np.pi * N_SI ** (2 / 3))
print(f"Radius of one atom's share of area = {p_share:.3f} nm")
for e in (3e3, 3e4):
    _, b2, s2, w = collisions(e / unit_b, n=800)
    loss = s2 * w
    p = a_b * np.sqrt(b2)
    soft = np.sum(loss[gamma_b * e * s2 < 15]) / np.sum(loss)
    far = np.sum(loss[p > p_share]) / np.sum(loss)
    channel = np.sum(loss[p > 0.10]) / np.sum(loss)
    print(f"B {e/1e3:.0f} keV, share of S_n: T<15 eV {100*soft:.1f} %,"
          f" p>0.10 nm {100*channel:.2f} %, p>area radius {100*far:.2f} %")
mu = m1 * M2 / (m1 + M2) * const.atomic_mass
quantum_angle = const.hbar / (mu * speed(1e5) * a_b * 1e-9)
classical_angle = 2 * np.arcsin(np.sqrt(sin2_at_b(1.0, 1e5 / unit_b)))
# A packet as wide as a cannot define p = a. The smallest attainable spread,
# sqrt(hbar/(mu*v)*|dtheta/dp|), is about 0.006 rad, a tenth of the deflection.
print(f"B 100 keV: diffraction of a packet as wide as a {quantum_angle:.1e} rad,"
      f" deflection at p=a {classical_angle:.1e} rad")
print(f"B 100 keV: E/(M1 c^2) = {1e5*const.e/(m1*const.atomic_mass*const.c**2):.1e}")
print("all assertions hold")
```

Output:

```
Peak, universal screening: eps = 0.312, s_n = 0.3506
Peak, Moliere screening: eps = 0.198, s_n = 0.3803
Largest deviation of published fit, eps 0.01-10: 3.6 %
V ~ r^-3.0: computed slope dlnS/dlnE = 0.333
V ~ r^-2.0: computed slope dlnS/dlnE = 0.000
V ~ r^-1.5: computed slope dlnS/dlnE = -0.333
eps = 0.010: transfer-weighted exponent of V = 3.35
eps = 0.312: transfer-weighted exponent of V = 2.08
eps = 10.000: transfer-weighted exponent of V = 1.33
Transfer at b=1, eps 30 to 300: slope dlnT/dlnE = -0.995
High-energy constant B = 0.6579, 2B = 1.3157
eps = 100: 2 eps s_n = 4.8383, ln(2B eps) = 4.8796
eps = 1000: 2 eps s_n = 7.1761, ln(2B eps) = 7.1822
Silicon: lattice 0.543 nm, density 49.97 atoms/nm^3
e^2/(4 pi eps0) = 1.4400 eV nm; Bohr radius = 0.05292 nm
B in Si: a = 0.01427 nm, gamma = 0.8092, E/eps = 9.831 keV
B in Si: N pi a^2 gamma E/eps = 254.4 eV/nm
Orbit test, B 3 keV, p 0.010 nm: T = 1205.63 eV
Same from scattering formula: T = 1205.63 eV
B in Si: Z1=5, M1=11.009 u, peak 3.07 keV, S_n 89.2 eV/nm
P in Si: Z1=15, M1=30.974 u, peak 15.68 keV, S_n 442.2 eV/nm
As in Si: Z1=33, M1=74.922 u, peak 66.17 keV, S_n 1226.4 eV/nm
B in Si, Moliere with Firsov length: peak 1.95 keV
B in Si: E keV | eps | s_n | S_n eV/nm | S_e eV/nm
    0.3 | 0.0305 | 0.2403 | 61.1 | 11.3
    1.0 | 0.1017 | 0.3182 | 81.0 | 20.5
    3.0 | 0.3052 | 0.3506 | 89.2 | 35.6
   10.0 | 1.0172 | 0.3107 | 79.0 | 65.0
   30.0 | 3.0516 | 0.2220 | 56.5 | 112.5
  100.0 | 10.1720 | 0.1214 | 30.9 | 205.4
B in Si: E keV | T at p=a, eV | T max, eV | total nuclear loss, keV
    0.3 | 204.8 | 243 | 0.250
    1.0 | 506.1 | 809 | 0.823
    3.0 | 725.6 | 2428 | 2.329
   10.0 | 492.4 | 8092 | 6.690
   30.0 | 213.0 | 24276 | 15.182
  100.0 | 69.9 | 80920 | 29.500
Total at 100 keV if S_e is 1.5 times larger: 22.70 keV
Radius of one atom's share of area = 0.153 nm
B 3 keV, share of S_n: T<15 eV 4.2 %, p>0.10 nm 0.26 %, p>area radius 0.02 %
B 30 keV, share of S_n: T<15 eV 3.2 %, p>0.10 nm 0.04 %, p>area radius 0.00 %
B 100 keV: diffraction of a packet as wide as a 4.2e-04 rad, deflection at p=a 5.9e-02 rad
B 100 keV: E/(M1 c^2) = 9.8e-06
all assertions hold
```
